# Why a step-edge barrier makes a flat growing face form mounds: a numerical check

```python
"""
Result under test: an extra barrier E for adatoms descending steps gives a
growing, on average flat, crystal face an uphill adatom current
    J = nu * m / Omega,   nu = R * < l^2 L / (2 (l + L)) >,
    L = a * (exp(E/kT) - 1),
so that a ripple of wavenumber q grows at the rate nu q^2 - K q^4.
Symbols: m slope, Omega atomic volume, R layers grown per second,
l length of a terrace between an up-step and a down-step, a hop length,
L barrier length, K smoothing coefficient (an input), F deposition flux.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded


def terrace_moment(length, barrier_length):
    """Terrace length times mean uphill current per unit flux."""
    return length**2 * barrier_length / (2 * (length + barrier_length))


def lattice_current(rise, edge_rate, loss=0.0):
    """Mean rightward adatom current per unit flux, from the hop equations.

    rise[i] is the height change from site i to i+1 (periodic with tilt).
    Flat hops have rate 1, hops down a step edge_rate; step feet capture.
    """
    foot = (rise > 0) | (np.roll(rise, 1) < 0)
    rise = np.roll(rise, -int(np.argmax(foot)))
    foot = (rise > 0) | (np.roll(rise, 1) < 0)
    rate = np.where(rise == 0, 1.0, edge_rate)
    bands = np.zeros((3, rise.size))
    bands[1] = np.where(foot, 1.0, rate + np.roll(rate, 1) + loss)
    bands[0, 1:] = np.where(foot[:-1], 0.0, -rate[:-1])
    bands[2, :-1] = np.where(foot[1:], 0.0, -rate[:-1])
    density = solve_banded((1, 1), bands, np.where(foot, 0.0, 1.0))
    return float(np.mean(rate * (density - np.roll(density, -1))))


def staircase(sites, copies=3):
    rise = np.zeros(sites * copies, dtype=int)
    rise[sites - 1::sites] = 1
    return rise


# --- Uphill current on a regular staircase: hop equations against formula
stair_lattice = lattice_current(staircase(400), 1 / 101)
stair_formula = terrace_moment(400, 100) / 400
assert abs(stair_lattice / stair_formula - 1) < 0.005  # lattice error 1/400

# --- Current on a long random surface with correlated up and down steps
rng = np.random.default_rng(5)
terraces = 8000
lengths = rng.integers(50, 151, terraces)
signs = np.ones(terraces, dtype=int)
for k in range(1, terraces):
    flip = 0.4 if signs[k - 1] > 0 else 0.9
    signs[k] = -signs[k - 1] if rng.random() < flip else signs[k - 1]
random_rise = np.zeros(lengths.sum(), dtype=int)
random_rise[np.cumsum(lengths) - 1] = signs
random_slope = signs.sum() / lengths.sum()
random_lattice = lattice_current(random_rise, 1 / 51)
random_formula = random_slope * terrace_moment(lengths, 50).mean()
random_no_barrier = lattice_current(random_rise, 1.0)
# sampling error about 1 %, lattice error about 1 %
assert abs(random_lattice / random_formula - 1) < 0.05
assert abs(random_no_barrier) < 1e-6

# --- One-signed step train: step equations against the continuum rate
train_l, train_L, train_n = 20.0, 10.0, 60


def step_velocity(shift):
    """Step speeds at one layer per unit time; surface descends rightward."""
    lower = train_l + np.roll(shift, -1) - shift
    upper = np.roll(lower, 1)
    from_lower = lower * (lower / 2 + train_L) / (lower + train_L)
    from_upper = upper * (upper / 2) / (upper + train_L)
    return from_lower + from_upper


delta = 1e-3
jacobian = np.array([(step_velocity(delta * e) - step_velocity(-delta * e))
                     / (2 * delta) for e in np.eye(train_n)]).T
train_rates = np.sort(np.linalg.eigvals(jacobian).real)[::-1]
train_q = 2 * math.pi / (train_n * train_l)
slope_step = 1e-4
train_m = 1 / train_l


def stair_current(m):
    return terrace_moment(1 / m, train_L) * m


current_slope = (stair_current(train_m + slope_step)
                 - stair_current(train_m - slope_step)) / (2 * slope_step)
train_continuum = current_slope * train_q**2
assert abs(train_rates[0]) < 1e-7 and train_rates[1] < 0
assert abs(train_rates[1] / train_continuum - 1) < 0.01

# --- Stochastic growth with nucleation, started from a weak ripple
# The terrace moment here is the lattice form l (l - 1) L / (2 (l + L)).
# On these terraces of a few sites the continuum form l^2 L / (2 (l + L))
# gives a clearly larger nu q^2, about 0.026 per layer, so the comparison
# supports the onset of growth but is not a precise test of nu.
SITES, LAYERS, RUNS, NUCLEATION_LENGTH = 120, 20, 150, 30
ripple = np.cos(2 * math.pi * np.arange(SITES) / SITES)
start = np.rint(ripple).astype(int)
start_amplitude = 2 * float(np.mean(start * ripple))


def grow(edge_rate, seed):
    """Final ripple amplitudes and mean terrace moment of the grown films."""
    draw = random.Random(seed).random
    edge = 1 / edge_rate
    extra = edge - 1
    amplitudes, moment_sum, moment_count = [], 0.0, 0
    for _ in range(RUNS):
        h = start.tolist()
        for _ in range(LAYERS):
            for _ in range(SITES):
                i = int(draw() * SITES)
                level = h[i]
                left = right = 0
                while left < NUCLEATION_LENGTH and h[i - left - 1] == level:
                    left += 1
                while (right < NUCLEATION_LENGTH
                       and h[i + right + 1 - SITES] == level):
                    right += 1
                size = left + right + 1
                if draw() < (size / NUCLEATION_LENGTH)**3:
                    h[i] += 1  # a new island starts where the atom landed
                    continue
                # hop resistance and end site on either side
                if h[i - left - 1] > level:
                    res_left, end_left = left, i - left
                else:
                    res_left, end_left = left + edge, i - left - 1
                if h[i + right + 1 - SITES] > level:
                    res_right, end_right = right, i + right
                else:
                    res_right, end_right = right + edge, i + right + 1
                total = res_left + res_right
                if total > 0 and draw() * total < res_left:
                    h[end_right % SITES] += 1
                else:
                    h[end_left % SITES] += 1
            film = np.array(h)
            rise = np.roll(film, -1) - film
            edges = np.flatnonzero(rise)
            if edges.size > 1:
                sense = np.sign(rise[edges])
                size = np.diff(np.append(edges, edges[0] + SITES))
                size = size[sense == np.roll(sense, -1)]
                moment_sum += float(np.sum(size * (size - 1) * extra
                                           / (2 * (size + extra))))
                moment_count += size.size
        amplitudes.append(2 * float(np.mean(film * ripple)))
    amplitudes = np.array(amplitudes)
    error = amplitudes.std(ddof=1) / math.sqrt(RUNS)
    return amplitudes.mean(), error, moment_sum / max(moment_count, 1)


barrier_amp, barrier_err, barrier_moment = grow(0.05, 11)
free_amp, free_err, _ = grow(1.0, 12)
assert barrier_amp > start_amplitude + 4 * barrier_err
assert free_amp < start_amplitude + 4 * free_err
assert barrier_amp - free_amp > 4 * math.hypot(barrier_err, free_err)
growth_measured = math.log(barrier_amp / start_amplitude) / LAYERS
growth_current = barrier_moment * (2 * math.pi / SITES)**2

# --- Worked example: lattice of silver (100), other inputs illustrative;
# deposition is taken as irreversible, without rapid ion exchange
temperature = 298.0            # K
current_density = 1.0          # mA/cm2
barrier = 0.05                 # eV
hop = 0.289                    # nm
step_height = 0.204            # nm
terrace = 20.0                 # nm
smoothing_factor = 0.02        # K / (R l^4)
kT = const.k * temperature / const.e                     # eV
flux = current_density * 1e-3 / const.e / 1e14           # 1/(nm2 s)
volume = hop**2 * step_height                            # nm3
layer_rate = flux * volume / step_height                 # 1/s
smoothing = smoothing_factor * layer_rate * terrace**4   # nm4/s


def mound_numbers(energy, K):
    L = hop * math.expm1(energy / kT)
    nu = layer_rate * terrace_moment(terrace, L)
    return L, nu, 2 * math.pi * math.sqrt(2 * K / nu), nu**2 / (4 * K)


L_es, nu, wavelength, fastest = mound_numbers(barrier, smoothing)
critical = 2 * math.pi * math.sqrt(smoothing / nu)

# --- Growth rates from the discretised height equation
points = 256
dx = 8 * wavelength / points
eye = np.eye(points)
second = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / dx**2
height_rates = np.linalg.eigvalsh(-nu * second - smoothing * second @ second)
assert abs(height_rates.max() / fastest - 1) < 0.01
growing = int(np.sum(height_rates > 1e-6 * fastest))
expected_growing = 2 * math.floor(8 * wavelength / critical)
assert growing == expected_growing

# --- Neglected effects
# ions diffusing in the solution reach crests more easily than troughs;
# this estimate holds for irreversible discharge only: rapid ion exchange,
# as for silver, raises the term by orders of magnitude and also adds
# strong capillary smoothing


def ion_response(D, k, g, q):
    """Extra ion flux per unit ripple height, surface reaction rate k*c."""
    return D * q * k * g / (k + D * q)


n_z, z_max, k_test = 400, 12.0, 0.5
dz = z_max / (n_z - 1)
matrix = np.zeros((n_z, n_z))
source = np.zeros(n_z)
for j in range(1, n_z - 1):
    matrix[j, j - 1:j + 2] = [1, -2 - dz**2, 1]
matrix[0, :3] = np.array([-3, 4, -1]) / (2 * dz)
matrix[0, 0] -= k_test
source[0] = k_test
matrix[-1, -1] = 1
ion_mode = np.linalg.solve(matrix, source)
ion_numeric = k_test * (1 + ion_mode[0])
assert abs(ion_numeric / ion_response(1, k_test, 1, 1) - 1) < 2e-3

ion_D = 1e9                                              # nm2/s
ion_molar = 0.1                                          # mol/L
ion_density = ion_molar * const.N_A * 1e3 / 1e27         # 1/nm3
ion_rate = volume * ion_response(ion_D, flux / ion_density, flux / ion_D,
                                 2 * math.pi / wavelength)
# adatoms that dissolve again after a mean diffusion length
escape_length = 100.0                                    # nm
example_stair = staircase(round(terrace / hop))
edge_factor = math.exp(-barrier / kT)
with_loss = lattice_current(example_stair, edge_factor,
                            (hop / escape_length)**2)
without_loss = lattice_current(example_stair, edge_factor)
loss_change = 100 * (with_loss / without_loss - 1)
# capillary smoothing, with equilibrium adatoms no denser than growth adatoms
surface_energy = 1.0                                     # J/m2
gamma = surface_energy / const.e * 1e-18                 # eV/nm2
capillary = gamma * volume**2 / kT * flux * terrace**2 / 8
# adatom diffusion time against the time to grow one layer
adatom_D = 1e8                                           # nm2/s
delay = layer_rate * terrace**2 / adatom_D

print("TESTS")
print(f"staircase current/flux, hop equations: {stair_lattice:.3f} sites")
print(f"staircase current/flux, formula: {stair_formula:.3f} sites")
print(f"random surface, mean slope: {random_slope:.5f} steps per site")
print(f"random surface current/flux, hops: {random_lattice:.3f} sites")
print(f"random surface current/flux, formula: {random_formula:.3f} sites")
print(f"same surface, no barrier: {abs(random_no_barrier):.1e} sites")
print(f"step train, slowest decay: {train_rates[1]:.4e} per layer")
print(f"step train, continuum rate: {train_continuum:.4e} per layer")
print(f"growth model: {SITES} sites, {LAYERS} layers, {RUNS} runs")
print(f"ripple amplitude at start: {start_amplitude:.3f} layers")
print(f"after growth, with barrier: {barrier_amp:.3f}"
      f" +- {barrier_err:.3f} layers")
print(f"after growth, no barrier: {free_amp:.3f} +- {free_err:.3f} layers")
print(f"measured mean growth rate: {growth_measured:.4f} per layer")
print(f"nu q^2 from its terraces, lattice form: {growth_current:.4f} per layer")
print("EXAMPLE INPUTS")
print(f"temperature: {temperature:.0f} K;  kT: {kT:.5f} eV")
print(f"current density: {current_density:.1f} mA/cm2")
print(f"step-edge barrier E: {barrier:.2f} eV")
print(f"hop length a: {hop:.3f} nm;  step height h: {step_height:.3f} nm")
print(f"terrace length l: {terrace:.0f} nm")
print(f"K/(R l^4), chosen: {smoothing_factor:.2f}")
print("EXAMPLE RESULTS")
print(f"flux F: {flux:.2f} atoms/(nm2 s)")
print(f"atomic volume: {volume:.5f} nm3")
print(f"layer rate R: {layer_rate:.3f} layers/s")
print(f"film growth speed: {flux * volume:.3f} nm/s")
print(f"barrier length L: {L_es:.3f} nm")
print(f"share captured by up-step: "
      f"{(terrace / 2 + L_es) / (terrace + L_es):.4f}")
print(f"l^2 L/(2(l+L)): {terrace_moment(terrace, L_es):.3f} nm2")
print(f"nu: {nu:.2f} nm2/s")
print(f"K: {smoothing:.4e} nm4/s")
print(f"shortest unstable wavelength: {critical:.1f} nm")
print(f"fastest wavelength: {wavelength:.1f} nm")
print(f"fastest growth rate: {fastest:.4f} 1/s")
print(f"e-folding time: {1 / fastest:.2f} s")
print(f"layers per e-folding: {layer_rate / fastest:.1f}")
print(f"growing modes in 8 wavelengths: {growing}")
for energy in (0.0, 0.03, 0.10):
    if energy == 0.0:
        print(f"E = 0 eV: nu = "
              f"{layer_rate * terrace_moment(terrace, 0.0):.1f} nm2/s")
        continue
    row = mound_numbers(energy, smoothing)
    print(f"E = {energy:.2f} eV: L {row[0]:.2f} nm, nu {row[1]:.1f} nm2/s,"
          f" wavelength {row[2]:.1f} nm, rate {row[3]:.4f} 1/s")
for factor in (0.25, 4.0):
    row = mound_numbers(barrier, factor * smoothing)
    print(f"K times {factor:.2f}: wavelength {row[2]:.1f} nm,"
          f" rate {row[3]:.4f} 1/s")
print("NEGLECTED EFFECTS")
print(f"fastest wavelength / terrace length: {wavelength / terrace:.2f}")
print(f"re-dissolution after {escape_length:.0f} nm changes current by"
      f" {loss_change:.2f} %")
print(f"capillary K at {surface_energy:.0f} J/m2: {capillary:.1f} nm4/s,"
      f" {100 * capillary / smoothing:.2f} % of K")
print(f"ion input: D {ion_D:.0e} nm2/s, {ion_molar:.1f} mol/L")
print(f"ion-diffusion growth rate, irreversible discharge: {ion_rate:.2e} 1/s")
print(f"adatom delay R l^2/D at D = {adatom_D:.0e} nm2/s: {delay:.1e}")
print("all tests passed")
```

Printed output:

```
TESTS
staircase current/flux, hop equations: 39.900 sites
staircase current/flux, formula: 40.000 sites
random surface, mean slope: 0.00376 steps per site
random surface current/flux, hops: 6.260 sites
random surface current/flux, formula: 6.322 sites
same surface, no barrier: 3.1e-17 sites
step train, slowest decay: -6.0868e-04 per layer
step train, continuum rate: -6.0924e-04 per layer
growth model: 120 sites, 20 layers, 150 runs
ripple amplitude at start: 1.111 layers
after growth, with barrier: 1.622 +- 0.057 layers
after growth, no barrier: 1.173 +- 0.048 layers
measured mean growth rate: 0.0189 per layer
nu q^2 from its terraces, lattice form: 0.0220 per layer
EXAMPLE INPUTS
temperature: 298 K;  kT: 0.02568 eV
current density: 1.0 mA/cm2
step-edge barrier E: 0.05 eV
hop length a: 0.289 nm;  step height h: 0.204 nm
terrace length l: 20 nm
K/(R l^4), chosen: 0.02
EXAMPLE RESULTS
flux F: 62.42 atoms/(nm2 s)
atomic volume: 0.01704 nm3
layer rate R: 5.213 layers/s
film growth speed: 1.063 nm/s
barrier length L: 1.736 nm
share captured by up-step: 0.5399
l^2 L/(2(l+L)): 15.976 nm2
nu: 83.28 nm2/s
K: 1.6682e+04 nm4/s
shortest unstable wavelength: 88.9 nm
fastest wavelength: 125.8 nm
fastest growth rate: 0.1040 1/s
e-folding time: 9.62 s
layers per e-folding: 50.1
growing modes in 8 wavelengths: 22
E = 0 eV: nu = 0.0 nm2/s
E = 0.03 eV: L 0.64 nm, nu 32.4 nm2/s, wavelength 201.8 nm, rate 0.0157 1/s
E = 0.10 eV: L 13.90 nm, nu 427.6 nm2/s, wavelength 55.5 nm, rate 2.7399 1/s
K times 0.25: wavelength 62.9 nm, rate 0.4158 1/s
K times 4.00: wavelength 251.5 nm, rate 0.0260 1/s
NEGLECTED EFFECTS
fastest wavelength / terrace length: 6.29
re-dissolution after 100 nm changes current by -0.44 %
capillary K at 1 J/m2: 220.2 nm4/s, 1.32 % of K
ion input: D 1e+09 nm2/s, 0.1 mol/L
ion-diffusion growth rate, irreversible discharge: 1.10e-06 1/s
adatom delay R l^2/D at D = 1e+08 nm2/s: 2.1e-05
all tests passed
```
